# Cubic Interpolation of Wet-Etch Speeds from Three Measured Planes: test program

```python
"""Cubic interpolation of an anisotropic wet-etch speed from three measured rates.

Result under test: for a unit surface normal n with sorted absolute components
a >= b >= c >= 0, the speed
    R(n) = (a-b) R100 + sqrt(2) (b-c) R110 + sqrt(3) c R111
is continuous, has cubic symmetry and returns all three measured rates exactly.
H(p) = |p| R(p/|p|) is its homogeneous extension, linear on the sector:
H = g.(a,b,c), where g is the velocity of the meeting point of the three facets.
Speeds are in um/min, normals are in the crystal frame.
"""
import itertools
import numpy as np
from scipy.constants import k as boltzmann, e as charge, zero_Celsius
from scipy.optimize import minimize

s2, s3 = np.sqrt(2), np.sqrt(3)
rng = np.random.default_rng(7)


def fold(normal):
    """Unit image of the normal(s) in the sector a >= b >= c >= 0."""
    normal = np.asarray(normal, dtype=float)
    length = np.linalg.norm(normal, axis=-1, keepdims=True)
    if np.any(length == 0):
        raise ValueError("a zero vector has no direction")
    return np.sort(np.abs(normal / length), axis=-1)[..., ::-1]


def weights(normal):
    a, b, c = np.moveaxis(fold(normal), -1, 0)
    return np.stack([a - b, s2 * (b - c), s3 * c], axis=-1)


def etch_rate(normal, rates):
    return weights(normal) @ rates


def unit(v):
    v = np.asarray(v, dtype=float)
    return v / np.linalg.norm(v, axis=-1, keepdims=True)


# Rough typical speeds of silicon in hot KOH solution
rates = np.array([0.80, 1.40, 0.005])
R100, R110, R111 = rates
g = np.array([R100, s2 * R110 - R100, s3 * R111 - s2 * R110])


def H(p):
    return np.linalg.norm(p) * etch_rate(p, rates)


# Reference without folding: 48 triangles and their facet meeting points
operations = [np.diag(signs) @ np.eye(3)[list(perm)]
              for perm in itertools.permutations(range(3))
              for signs in itertools.product((1, -1), repeat=3)]
corners = unit([[1, 0, 0], [1, 1, 0], [1, 1, 1]])
triangles = np.array([corners @ op.T for op in operations])
velocities = np.array([np.linalg.solve(t, rates) for t in triangles])
to_coefficients = np.array([np.linalg.inv(t.T) for t in triangles])


def triangle_speeds(n):
    """Speeds given by every triangle that contains the unit normal n."""
    inside = np.all(to_coefficients @ n > -1e-12, axis=1)
    return velocities[inside] @ n


# General normals: one triangle each, same speed as the folding formula
general_error = 0.0
for n in unit(rng.normal(size=(3000, 3))):
    found = triangle_speeds(n)
    assert len(found) == 1
    general_error = max(general_error, abs(found[0] - etch_rate(n, rates)))
assert general_error < 1e-12

# Mirror planes: two neighbouring triangles must agree with each other
wall_error = 0.0
for trial in range(3000):
    a, b, c = np.sort(rng.uniform(0.1, 1, 3))[::-1]
    wall_point = [(a, a, c), (a, c, c), (a, b, 0)][trial % 3]
    n = unit(operations[rng.integers(48)] @ np.array(wall_point))
    found = triangle_speeds(n)
    assert len(found) == 2
    wall_error = max(wall_error, np.ptp(found),
                     abs(found[0] - etch_rate(n, rates)))
assert wall_error < 1e-12

# Exact recovery on every equivalent measured direction
family_sizes = []
recovery_error = 0.0
for miller, measured in zip([(1, 0, 0), (1, 1, 0), (1, 1, 1)], rates):
    family = {tuple(int(x) for x in op @ np.array(miller)) for op in operations}
    family_sizes.append(len(family))
    for direction in family:
        recovery_error = max(recovery_error,
                             abs(etch_rate(direction, rates) - measured),
                             np.max(np.abs(triangle_speeds(unit(direction)) - measured)))
assert family_sizes == [6, 12, 8] and recovery_error < 1e-12

# Global continuity bound, on near and distant pairs of normals
p = unit(rng.normal(size=(200000, 3)))
spread = 10 ** rng.uniform(-4, 0.5, size=(200000, 1))
q = unit(p + spread * rng.normal(size=p.shape))
distance = np.linalg.norm(p - q, axis=1)
fold_ratio = np.max(np.linalg.norm(fold(p) - fold(q), axis=1) / distance)
speed_ratio = np.max(np.abs(etch_rate(p, rates) - etch_rate(q, rates)) / distance)
bound = np.linalg.norm(g)
assert fold_ratio < 1 + 1e-9
assert 0.9 * bound < speed_ratio < bound * (1 + 1e-9)

# Range of the speed for these rates
sampled = etch_rate(p, rates)
assert sampled.min() >= R111 and sampled.max() <= R110

# Slope jumps across the three mirror planes, by second differences of H
step = 1e-4
wall_cases = [((0.8, 0.8, 0.3), (1 / s2, -1 / s2, 0)),
              ((0.9, 0.4, 0.4), (0, 1 / s2, -1 / s2)),
              ((0.9, 0.5, 0.0), (0, 0, 1))]
jumps_formula = np.array([s2 * (g[0] - g[1]), s2 * (g[1] - g[2]), 2 * g[2]])
jumps_numeric = []
for w, u in wall_cases:
    w, u = np.array(w), np.array(u)
    jumps_numeric.append((H(w + step * u) + H(w - step * u) - 2 * H(w)) / step)
assert np.allclose(jumps_numeric, jumps_formula, atol=1e-9)
# Explicit violation of convexity
above, below = np.array([1, 0.5, 0.2]), np.array([1, 0.5, -0.2])
H_sum, sum_H = H(above + below), H(above) + H(below)
assert H_sum > sum_H

# Equal input rates do not give an isotropic speed
equal = np.ones(3)
equal_sample = etch_rate(p, equal)
best = minimize(lambda v: -etch_rate(v, equal), p[np.argmax(equal_sample)],
                method="Nelder-Mead", options={"xatol": 1e-9, "fatol": 1e-13})
excess_formula = np.sqrt(9 - 2 * s2 - 2 * np.sqrt(6))
assert abs(-best.fun - excess_formula) < 1e-9
assert equal_sample.min() >= 1 - 1e-12
assert equal_sample.max() <= excess_formula + 1e-12

# Slopes of the speed at (111), per radian
n111 = corners[2]


def slope_at_111(tangent):
    h = 1e-6
    moved = np.cos(h) * n111 + np.sin(h) * unit(tangent)
    return (etch_rate(moved, rates) - R111) / h


def rotated_wall(angle):
    """(111) normal rotated by angle about the [001] wafer normal."""
    co, si = np.cos(angle), np.sin(angle)
    return np.array([[co, -si, 0], [si, co, 0], [0, 0, 1]]) @ n111


slope_100 = np.sqrt(1.5) * R100 - R111 / s2
slope_110 = s3 * R110 - s2 * R111
slope_rotation = (R100 + s2 * R110) / s3 - R111
assert abs(slope_at_111([2, -1, -1]) - slope_100) < 1e-5
assert abs(slope_at_111([1, 1, -2]) - slope_110) < 1e-5
assert abs((etch_rate(rotated_wall(1e-6), rates) - R111) / 1e-6
           - slope_rotation) < 1e-5

# Worked normal
miller = np.array([1, -3, 2])
folded = fold(miller)
w = weights(miller)
speed = etch_rate(miller, rates)
normalized_speed = speed / w.sum()
one_degree = np.radians(1.0)
wall_speed = etch_rate(rotated_wall(one_degree), rates)

# Neglected fast (311) plane, with a rough speed, as a fourth corner
R311 = 1.4
model_311 = etch_rate([3, 1, 1], rates)
n311 = unit([3, 1, 1])


def four_rate_speed(normal):
    n = fold(normal)
    for outer, outer_rate in ((corners[0], R100), (corners[2], R111)):
        coefficient = np.linalg.solve(np.array([outer, corners[1], n311]).T, n)
        if np.all(coefficient > -1e-12):
            return coefficient @ np.array([outer_rate, R110, R311])
    raise RuntimeError("normal lies in neither triangle")


for direction, measured in (((1, 0, 0), R100), ((1, 1, 0), R110),
                            ((1, 1, 1), R111), ((3, 1, 1), R311)):
    assert abs(four_rate_speed(direction) - measured) < 1e-12
four_speed = four_rate_speed(miller)

# Neglected bath temperature error, with a rough activation energy
activation_eV, bath_C = 0.6, 70.0
bath_K = bath_C + zero_Celsius
warm_factor = np.exp(activation_eV * charge / boltzmann
                     * (1 / bath_K - 1 / (bath_K + 1)))

print(f"Input R100, R110, R111 (rough): {R100:.2f}, {R110:.2f}, {R111:.3f} um/min")
print("Equivalent directions 100, 110, 111:", *family_sizes)
print(f"Number of triangles on the sphere: {len(triangles)}")
print(f"Largest error, general normals: {general_error:.1e} um/min")
print(f"Largest error on mirror planes: {wall_error:.1e} um/min")
print(f"Largest error, measured directions: {recovery_error:.1e} um/min")
print(f"Meeting-point velocity g: {g[0]:.4f}, {g[1]:.4f}, {g[2]:.4f} um/min")
print(f"Continuity bound |g|: {bound:.4f} um/min")
print(f"Largest sampled speed change / distance: {speed_ratio:.4f} um/min")
print(f"Largest sampled folding stretch: {fold_ratio:.6f}")
print("Slope jumps at a=b, b=c, c=0:",
      ", ".join(f"{j:.4f}" for j in jumps_formula), "um/min")
print(f"Convexity check, p=(1,0.5,0.2), q=(1,0.5,-0.2): H(p+q) = {H_sum:.4f} um/min")
print(f"Same p and q: H(p)+H(q) = {sum_H:.4f} um/min")
print(f"Largest speed for three equal unit rates: {excess_formula:.4f}")
print("Direction of that largest speed, folded:",
      ", ".join(f"{x:.4f}" for x in fold(best.x)))
print("Worked normal (Miller indices):", *miller)
print("Folded a, b, c:", ", ".join(f"{x:.4f}" for x in folded))
print("Weights alpha, beta, gamma:", ", ".join(f"{x:.4f}" for x in w))
print("Contributions of 100, 110, 111:",
      ", ".join(f"{x:.4f}" for x in w * rates), "um/min")
print(f"Worked speed: {speed:.4f} um/min")
print(f"Worked speed, converted: {speed * 1000 / 60:.2f} nm/s")
print(f"Sum of weights: {w.sum():.4f}")
print(f"Worked speed with normalized weights: {normalized_speed:.4f} um/min")
print(f"Slope at 111 toward 100: {slope_100:.4f} um/min per rad")
print(f"Slope at 111 toward 110: {slope_110:.4f} um/min per rad")
print(f"Slope at 111, rotation about 001: {slope_rotation:.4f} um/min per rad")
print("111 wall rotated by 1 degree, folded:",
      ", ".join(f"{x:.4f}" for x in fold(rotated_wall(one_degree))))
print(f"Speed of that wall: {wall_speed:.4f} um/min")
print(f"Ratio of that speed to R111: {wall_speed / R111:.2f}")
print(f"Rough 311 speed (input): {R311:.1f} um/min")
print(f"Three-rate prediction for 311: {model_311:.4f} um/min")
print(f"Rough 311 speed / prediction: {R311 / model_311:.1f}")
print(f"Worked speed with 311 added: {four_speed:.4f} um/min")
print(f"Change of worked speed by 311: {100 * (four_speed / speed - 1):.0f} %")
print(f"Bath temperature (input): {bath_C:.0f} C = {bath_K:.2f} K")
print(f"Rough activation energy (input): {activation_eV:.1f} eV")
print(f"Speed change for a bath 1 K warmer: {100 * (warm_factor - 1):.1f} %")
print("tests ok")
```

Printed output:

```
Input R100, R110, R111 (rough): 0.80, 1.40, 0.005 um/min
Equivalent directions 100, 110, 111: 6 12 8
Number of triangles on the sphere: 48
Largest error, general normals: 6.7e-16 um/min
Largest error on mirror planes: 4.4e-16 um/min
Largest error, measured directions: 1.6e-16 um/min
Meeting-point velocity g: 0.8000, 1.1799, -1.9712 um/min
Continuity bound |g|: 2.4327 um/min
Largest sampled speed change / distance: 2.4323 um/min
Largest sampled folding stretch: 1.000000
Slope jumps at a=b, b=c, c=0: -0.5373, 4.4564, -3.9425 um/min
Convexity check, p=(1,0.5,0.2), q=(1,0.5,-0.2): H(p+q) = 2.7799 um/min
Same p and q: H(p)+H(q) = 1.9914 um/min
Largest speed for three equal unit rates: 1.1281
Direction of that largest speed, folded: 0.8865, 0.3672, 0.2817
Worked normal (Miller indices): 1 -3 2
Folded a, b, c: 0.8018, 0.5345, 0.2673
Weights alpha, beta, gamma: 0.2673, 0.3780, 0.4629
Contributions of 100, 110, 111: 0.2138, 0.5292, 0.0023 um/min
Worked speed: 0.7453 um/min
Worked speed, converted: 12.42 nm/s
Sum of weights: 1.1081
Worked speed with normalized weights: 0.6725 um/min
Slope at 111 toward 100: 0.9763 um/min per rad
Slope at 111 toward 110: 2.4178 um/min per rad
Slope at 111, rotation about 001: 1.6000 um/min per rad
111 wall rotated by 1 degree, folded: 0.5873, 0.5774, 0.5672
Speed of that wall: 0.0330 um/min
Ratio of that speed to R111: 6.61
Rough 311 speed (input): 1.4 um/min
Three-rate prediction for 311: 0.4850 um/min
Rough 311 speed / prediction: 2.9
Worked speed with 311 added: 1.1508 um/min
Change of worked speed by 311: 54 %
Bath temperature (input): 70 C = 343.15 K
Rough activation energy (input): 0.6 eV
Speed change for a bath 1 K warmer: 6.1 %
tests ok
```
